# Added PPh3 and excess alkene in a rhodium hydrogenation

Dear colleague,

Added PPh3 can take rhodium out of the catalytic cycle at two places, before the alkene binds and after it, and the two places leave different marks on a reciprocal plot. Excess alkene can do the same by binding a second time, and the rate then has a maximum at a finite alkene concentration. Below I derive both results from one kinetic scheme for hydrogenation with RhCl(PPh3)3. The scheme is a model, and its constants are for your rate data to determine.

## 1. Premises

Let $S$ be the concentration of free alkene, $I$ that of free PPh3, and $R_0$ the total concentration of rhodium. All rhodium is assumed to sit in five pools, sorted by the number of PPh3 and alkene ligands:

| Pool | PPh3 per Rh | Alkene per Rh |
|---|---|---|
| C | 2 | 0 |
| CS | 2 | 1 |
| CI | 3 | 0 |
| CSI | 3 | 1 |
| CS2 | 2 | 2 |

Each rhodium also carries one chloride. A pool may contain members with and without bound H2. I assume that H2 exchange within a pool is fast compared with every step between pools, and that the concentration of dissolved H2 and the temperature are constant. The fraction of each pool that carries H2 is then constant. The flux of a step out of a pool is the sum over its members, so it equals a constant times the pool's concentration. This is why one rate constant per step suffices; these constants belong to the chosen H2 concentration.

The steps between pools follow mass action:

$$\mathrm{C}+\mathrm{S}\;\underset{k_{-1}}{\overset{k_1}{\rightleftharpoons}}\;\mathrm{CS},\qquad \mathrm{CS}\;\xrightarrow{k_2}\;\mathrm{C}+\text{alkane},$$

$$\mathrm{C}+\mathrm{I}\;\underset{k_{-c}}{\overset{k_c}{\rightleftharpoons}}\;\mathrm{CI},\qquad \mathrm{CS}+\mathrm{I}\;\underset{k_{-u}}{\overset{k_u}{\rightleftharpoons}}\;\mathrm{CSI},\qquad \mathrm{CS}+\mathrm{S}\;\underset{k_{-s}}{\overset{k_s}{\rightleftharpoons}}\;\mathrm{CS_2}.$$

The product step is taken as irreversible. CI, CSI and CS2 are dead ends: each is left by the step that formed it, run backwards, and by no other. Finally, the rate $v$ is the initial rate of alkane formation in the steady state, with $S$ and $I$ constant while it is measured.

## 2. The rate law

Start with the dead ends. For CI the steady state reads

$$\frac{d[\mathrm{CI}]}{dt}=k_c[\mathrm{C}]I-k_{-c}[\mathrm{CI}]=0 .$$

The same balance holds for CSI and CS2 with their own constants. Hence

$$[\mathrm{CI}]=[\mathrm{C}]\frac{I}{K_{ic}},\qquad [\mathrm{CSI}]=[\mathrm{CS}]\frac{I}{K_{iu}},\qquad [\mathrm{CS_2}]=[\mathrm{CS}]\frac{S}{K_i},$$

with the dissociation constants $K_{ic}=k_{-c}/k_c$, $K_{iu}=k_{-u}/k_u$ and $K_i=k_{-s}/k_s$.

In the balance for CS, the exchange with CSI and with CS2 cancels, because each of those exchanges has zero net flux. What remains is

$$k_1[\mathrm{C}]S-(k_{-1}+k_2)[\mathrm{CS}]=0,$$

so that

$$[\mathrm{C}]=[\mathrm{CS}]\frac{K}{S},\qquad K=\frac{k_{-1}+k_2}{k_1}.$$

Note that $K$ contains $k_2$. It is a steady-state constant and differs from the dissociation constant $k_{-1}/k_1$ of the alkene by $k_2/k_1$.

Now add up the rhodium:

$$R_0=[\mathrm{C}]+[\mathrm{CI}]+[\mathrm{CS}]+[\mathrm{CSI}]+[\mathrm{CS_2}]
=\frac{[\mathrm{CS}]}{S}\left[K\left(1+\frac{I}{K_{ic}}\right)+S\left(1+\frac{I}{K_{iu}}\right)+\frac{S^2}{K_i}\right].$$

The rate is $v=k_2[\mathrm{CS}]$. With $V=k_2R_0$ and the abbreviations

$$a=1+\frac{I}{K_{ic}},\qquad b=1+\frac{I}{K_{iu}},$$

the rate law of the full scheme is

$$\boxed{\,v=\frac{VS}{aK+bS+S^2/K_i}\,}\tag{1}$$

## 3. What PPh3 does to the reciprocal plot

First switch off the second alkene by letting $K_i\to\infty$. Equation (1) becomes

$$v=\frac{VS}{K(1+I/K_{ic})+S(1+I/K_{iu})}.\tag{2}$$

Take the reciprocal and write $x=1/S$:

$$\frac1v=\frac{K}{V}\left(1+\frac{I}{K_{ic}}\right)x+\frac1V\left(1+\frac{I}{K_{iu}}\right).\tag{3}$$

For each fixed $I$ this is a straight line in $x$. Binding to C acts on the slope, and binding to CS acts on the intercept.

To find where the lines cross, collect the terms that contain $I$:

$$\frac1v=\frac{Kx+1}{V}+\frac{I}{V}\left(\frac{Kx}{K_{ic}}+\frac1{K_{iu}}\right).$$

Two lines with different $I$ meet where the last bracket vanishes. The bracket does not depend on $I$, so all lines pass through the same point:

$$\boxed{\,x_c=-\frac{K_{ic}}{K\,K_{iu}},\qquad \left(\frac1v\right)_c=\frac1V\left(1-\frac{K_{ic}}{K_{iu}}\right)\,}\tag{4}$$

The second coordinate follows by putting $x_c$ into $(Kx+1)/V$. The point lies at negative $x$, so it is reached by extending the fitted lines. Its position sorts the patterns:

- **PPh3 binds to C alone** ($K_{iu}\to\infty$). The lines cross on the vertical axis at $1/V$. This is competitive inhibition. By equation (2), $v\to V$ as $S\to\infty$, so alkene can displace the inhibition.
- **PPh3 binds to CS alone** ($K_{ic}\to\infty$). The slope $K/V$ is the same for all $I$ while the intercepts differ. The lines are parallel. This is uncompetitive inhibition.
- **Equal affinities** ($K_{ic}=K_{iu}$). The lines cross on the horizontal axis at $x=-1/K$.
- **Unequal finite affinities.** The crossing lies above the horizontal axis if $K_{ic}<K_{iu}$, so that PPh3 binds more strongly to C, and below it if $K_{ic}>K_{iu}$.

When $K_{iu}$ is finite, raising $S$ in equation (2) takes the rate up to $V/b$, which is below $V$ for $I>0$.

Two lines are enough to obtain the constants. Let their slopes be $m_1,m_2$ and their intercepts $n_1,n_2$ at free concentrations $I_1,I_2$. Since $m=(K/V)(1+I/K_{ic})$,

$$m_1I_2-m_2I_1=\frac KV(I_2-I_1),\qquad m_2-m_1=\frac KV\,\frac{I_2-I_1}{K_{ic}},$$

and division gives

$$K_{ic}=\frac{m_1I_2-m_2I_1}{m_2-m_1},\qquad K_{iu}=\frac{n_1I_2-n_2I_1}{n_2-n_1}.\tag{5}$$

The second formula follows in the same way from $n=(1/V)(1+I/K_{iu})$. Neither formula needs a run at $I=0$, which matters in section 5.

Now restore the second alkene. Equation (1) gives

$$\frac Vv=aKx+b+\frac{1}{K_i x},\tag{6}$$

which is a curve in $x$. The last term does not contain $I$, however. Subtracting two such curves removes it:

$$\frac{V}{v_2}-\frac{V}{v_1}=(I_2-I_1)\left(\frac{Kx}{K_{ic}}+\frac{1}{K_{iu}}\right).\tag{7}$$

The difference is a straight line with its zero at the same $x_c$ as in equation (4). If your reciprocal plots bend at high alkene concentration, plot the difference of $1/v$ at equal $S$.

## 4. The optimum alkene concentration

Keep $I$ fixed and ask which $S$ gives the largest rate. Maximising $v$ means minimising $V/v$, which in terms of $S$ is

$$\frac Vv=\frac{aK}{S}+b+\frac{S}{K_i}.$$

Complete the square. Since

$$\left(\sqrt{\frac{aK}{S}}-\sqrt{\frac{S}{K_i}}\right)^2=\frac{aK}{S}+\frac{S}{K_i}-2\sqrt{\frac{aK}{K_i}},$$

we have

$$\frac Vv=b+2\sqrt{\frac{aK}{K_i}}+\left(\sqrt{\frac{aK}{S}}-\sqrt{\frac{S}{K_i}}\right)^2.\tag{8}$$

The square cannot be negative, and for positive $S$ it vanishes at the single point where $aK/S=S/K_i$. The global maximum is therefore

$$\boxed{\,S^*=\sqrt{aKK_i},\qquad v^*=\frac{V}{b+2\sqrt{aK/K_i}}\,}\tag{9}$$

In the limit without free PPh3, $a=b=1$, and this reduces to

$$S_0^*=\sqrt{KK_i},\qquad v_0^*=\frac{V}{1+2\sqrt{K/K_i}}.\tag{10}$$

Three consequences are useful at the bench.

**What balances at the optimum.** From section 2,

$$\frac{[\mathrm{C}]+[\mathrm{CI}]}{[\mathrm{CS_2}]}=\frac{aKK_i}{S^2}.$$

This ratio is 1 at $S^*$. The rhodium that has no alkene then equals the rhodium that has two. Below $S^*$ the first group is larger, and above $S^*$ the second.

**How PPh3 moves the optimum.** The position $S^*$ contains $a$ but not $b$. Binding of PPh3 to C shifts the optimum to higher alkene concentration by the factor $\sqrt a$, while binding to CS leaves it in place. Both lower the peak rate. A shift of the optimum between two values of $I$ is thus, within this scheme, a sign of binding to C.

**How to bracket the optimum.** Put $S=\lambda S^*$ and $g=\sqrt{aK/K_i}$. Then $aK/S=g/\lambda$ and $S/K_i=g\lambda$, so

$$\frac{v}{v^*}=\frac{b+2g}{b+g(\lambda+1/\lambda)}.\tag{11}$$

This is unchanged when $\lambda$ is replaced by $1/\lambda$. Two alkene concentrations on opposite sides of the peak that give equal rates at the same $I$ therefore have $S^*$ as their geometric mean.

## 5. Free PPh3 is not added PPh3

The symbol $I$ means free PPh3, whereas you control the added concentration $A$. Suppose all rhodium is introduced as RhCl(PPh3)3, which brings three PPh3 per rhodium. Counting PPh3 before and after gives

$$3R_0+A=I+2\big([\mathrm{C}]+[\mathrm{CS}]+[\mathrm{CS_2}]\big)+3\big([\mathrm{CI}]+[\mathrm{CSI}]\big).$$

Subtract three times the rhodium balance:

$$A=I-\big([\mathrm{C}]+[\mathrm{CS}]+[\mathrm{CS_2}]\big)
=I-R_0\,\frac{K+S+S^2/K_i}{aK+bS+S^2/K_i}.\tag{12}$$

The last fraction is positive and at most 1, so $A<I\le A+R_0$. Even with nothing added, $I$ is positive. The case $I=0$ is thus a limit reached by extrapolation with this precursor, and equation (5) avoids it. If $A$ is held fixed while $S$ is varied, $I$ stays within a window of width $R_0$. To follow one curve of constant $I$, adjust $A$ with $S$ according to equation (12).

The alkene has a similar balance. Its total concentration is

$$S_{\mathrm{tot}}=S+[\mathrm{CS}]+[\mathrm{CSI}]+2[\mathrm{CS_2}],\tag{13}$$

which exceeds $S$ by at most $2R_0$.

## 6. A numerical illustration

Take a rhodium concentration of 1 mmol/L and a free PPh3 concentration of 10 mmol/L as the conditions of the exercise. For the model I assume

- $K=$ 50 mmol/L and $K_i=$ 800 mmol/L for the alkene,
- $K_{ic}=$ 2 mmol/L and $K_{iu}=$ 20 mmol/L for PPh3,
- $k_2=$ 0.2 s⁻¹.

These five constants are assumed values, so the results describe the model and not a measured catalyst.

The two inhibition factors are $a=$ 6.00 and $b=$ 1.50. Equation (4) puts the zero of the difference line (7) at $x_c=$ −0.00200 L/mmol.

Equations (9) and (10) give the optimum with free PPh3 and in the limit without it:

| Free PPh3 (mmol/L) | $S^*$ (mmol/L) | $v^*/V$ | $v^*/R_0$ (s⁻¹) |
|---|---|---|---|
| 0 (limit) | 200 | 0.667 | 0.133 |
| 10 | 490 | 0.367 | 0.0734 |

The free PPh3 moves the optimum up by a factor of 2.45 and lowers the peak rate to 0.551 of its value in the limit. If you kept the alkene at the old optimum of 200 mmol/L with the PPh3 present, equation (1) would give 0.838 of the rate available at the new one.

It remains to translate the new optimum into what goes into the vessel. Equation (12) gives an added PPh3 concentration of 9.37 mmol/L; the remaining 0.629 mmol/L of free PPh3 comes from the precursor. Equation (13) gives a total alkene concentration of 490.9 mmol/L. At this composition the model hydrogenates 0.0734 alkene molecules per rhodium and second, the largest initial rate it allows at this free PPh3 concentration.